# Nuclear radius in relativistic Thomas-Fermi atoms: shooting solution and energy sensitivity: a numerical check

```python
# Relativistic Thomas-Fermi (RTF) atom, neutral, nucleus = uniform sphere of radius R.
# Result under test: with V = Z*chi/r, x = r/b, the screening function obeys
#   x^2 chi'' = (x chi + lam chi^2)^(3/2) - 3 x^3/xn^3 (last term only for x < xn = R/b),
# and the energy obeys R dE/dR ~ A/R for a small nucleus, up to a relative O(kappa), so that
# E ~ -A/R. B is the next term only without screening: the screening loss, about 4 kappa A/R
# as R -> 0, exceeds B below about 0.46 fm for Z = 80. For Z = 80 and R from 1.75 to 28 fm,
# A/R + B agrees with the full R dE/dR within 1%.
# Atomic units inside (hbar = m = e = 1, c = 1/alpha).
# u0: central slope d(chi)/d(r/R); F: tail amplitude in chi = 144/x^3 (1 - F x^-sigma).
# kappa = lam^(3/2) = 4 Z^2 alpha^3/(3 pi) governs screening close to the nucleus.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

ALPHA = constants.alpha
BOHR_FM = constants.physical_constants['Bohr radius'][0] / 1e-15
HARTREE_EV = constants.physical_constants['Hartree energy in eV'][0]
SIGMA = (np.sqrt(73.0) - 7.0) / 2.0
X_START = 1.0e4
GX, GW = np.polynomial.legendre.leggauss(16)


def nodes(a, b, panels):
    """Composite Gauss-Legendre nodes and weights on [a, b]."""
    edges = np.linspace(a, b, panels + 1)
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return (mid + half * GX).ravel(), (half * GW).ravel()


def integrate(rhs, span, start, dense=False, atol=1e-30):
    sol = solve_ivp(rhs, span, start, method='DOP853', rtol=1e-12,
                    atol=atol, dense_output=dense)
    assert sol.success
    return sol


class Atom:
    """Two-sided shooting solution; alpha -> 0 gives the nonrelativistic atom."""

    def __init__(self, Z, R, alpha=ALPHA):
        self.Z, self.R, self.alpha = Z, R, alpha
        self.b = 0.5 * (0.75 * np.pi) ** (2 / 3) * Z ** (-1 / 3)
        self.lam = Z * alpha ** 2 / (2 * self.b)
        self.xn = R / self.b
        self.history = []
        u0, log_f = 1.5, np.log(13.0)
        step = 1e-5
        for _ in range(30):
            yi = self.inner(u0).y[:, -1]
            yo = self.outer(log_f).y[:, -1]
            miss = yi - yo
            self.history.append((u0, np.exp(log_f), np.max(np.abs(miss))))
            if np.max(np.abs(miss)) < 1e-9:
                break
            di = (self.inner(u0 + step).y[:, -1] - yi) / step
            do = (self.outer(log_f + step).y[:, -1] - yo) / step
            change = np.linalg.solve(np.column_stack([di, -do]), -miss)
            u0, log_f = u0 + change[0], log_f + change[1]
        else:
            raise RuntimeError('shooting did not converge')
        self.u0, self.F = u0, np.exp(log_f)
        self.sol_in = self.inner(u0, True).sol
        self.sol_out = self.outer(log_f, True).sol

    def inner(self, u0, dense=False):
        def rhs(s, y):
            u = y[0] / s if s > 0 else y[1]
            return [y[1], s * ((self.xn * u + self.lam * u * u) ** 1.5 - 3.0)]
        return integrate(rhs, (0.0, 1.0), [0.0, u0], dense, 1e-14)

    def rhs_out(self, t, y):
        """y = (chi, x chi'), independent variable t = ln x."""
        x = np.exp(t)
        return [y[1], y[1] + (x * y[0] + self.lam * y[0] ** 2) ** 1.5]

    def outer(self, log_f, dense=False):
        w = np.exp(log_f) * X_START ** (-SIGMA)
        amp = 144.0 / X_START ** 3
        start = [amp * (1 - w), amp * (-3 + (3 + SIGMA) * w)]
        return integrate(self.rhs_out, (np.log(X_START), np.log(self.xn)), start, dense)

    def chi(self, r):
        return self.sol_out(np.log(r / self.b))

    def electrons_within(self, r):
        """Gauss's law, valid for r >= R."""
        c, p = self.chi(r)
        return self.Z * (1 - c + p)


def kinetic_integral(y):
    """Integral of q^2 (sqrt(1+q^2)-1) from 0 to y; series avoids cancellation."""
    y = np.asarray(y, dtype=float)
    small = y ** 5 * (1 / 10 - y ** 2 / 56 + y ** 4 / 144
                      - 5 * y ** 6 / 1408 + 7 * y ** 8 / 3328)
    full = (y * (1 + 2 * y * y) * np.sqrt(1 + y * y) - np.arcsinh(y)) / 8 - y ** 3 / 3
    return np.where(y < 0.05, small, full)


def local_gas(V, alpha):
    """Electron density and kinetic energy density at potential depth V."""
    v = V * alpha ** 2
    y = np.sqrt(v * (2 + v))
    return (y / alpha) ** 3 / (3 * np.pi ** 2), kinetic_integral(y) / (np.pi ** 2 * alpha ** 5)


def outer_samples(atom, t1, t2, panels=80):
    t, w = nodes(t1, t2, panels)
    r = atom.b * np.exp(t)
    V = atom.Z * atom.sol_out(t)[0] / r
    n, tau = local_gas(V, atom.alpha)
    return r, V, n, tau, 4 * np.pi * r ** 3 * w


def analyse(atom):
    Z, R = atom.Z, atom.R
    s, w = nodes(0.0, 1.0, 4)
    Vi = Z * atom.sol_in(s)[0] / (s * R)
    ni, ti = local_gas(Vi, atom.alpha)
    dvi = 4 * np.pi * R ** 3 * s ** 2 * w
    r, Vo, no, to, dvo = outer_samples(atom, np.log(atom.xn), np.log(X_START))
    V, n = np.concatenate([Vi, Vo]), np.concatenate([ni, no])
    tau, dv = np.concatenate([ti, to]), np.concatenate([dvi, dvo])
    Vnuc = np.concatenate([Z * (1.5 - 0.5 * s ** 2) / R, Z / r])
    radius = np.concatenate([s * R, r])
    T = np.sum(tau * dv)
    pot = -0.5 * np.sum((Vnuc + V) * n * dv)
    return dict(N=np.sum(n * dv), N_in=np.sum(ni * dvi), T=T, pot=pot, E=T + pot,
                pressure=np.sum((n * V - tau) * dv),
                slope=1.5 * Z / R * np.sum(ni * (1 - s ** 2) * dvi),
                repulsion_center=np.sum(n / radius * dv))


def dirac_1s(Z, R):
    """1s energy (rest energy removed) in the bare field of the same sphere."""
    c = 1 / ALPHA
    point = c * c * (np.sqrt(1 - (Z * ALPHA) ** 2) - 1)

    def mismatch(eps):
        def rhs(t, y):
            r = np.exp(t)
            V = Z / r if r >= R else Z * (1.5 - 0.5 * (r / R) ** 2) / R
            k = (eps + V) / c
            return [y[0] + r * (2 * c + k) * y[1], -y[1] - r * k * y[0]]
        r0, rm, rmax = 1e-3 * R, 1.0 / Z, 30.0 / Z
        y = [1.0, -r0 * (eps + 1.5 * Z / R) / (3 * c)]
        y = integrate(rhs, (np.log(r0), np.log(R)), y).y[:, -1]
        y = integrate(rhs, (np.log(R), np.log(rm)), y).y[:, -1]
        decay = np.sqrt(-2 * eps - (eps / c) ** 2)
        z = [1.0, -decay / (2 * c + eps / c)]
        z = integrate(rhs, (np.log(rmax), np.log(rm)), z).y[:, -1]
        return y[1] / y[0] - z[1] / z[0]
    return brentq(mismatch, point - 1.0, point + 100.0, xtol=1e-9), point


# ---- kinetic energy integral against direct quadrature
for y in (0.04, 0.06, 3.0):
    direct = quad(lambda q: q ** 4 / (np.sqrt(1 + q * q) + 1), 0, y, epsabs=0, epsrel=1e-11)[0]
    assert abs(kinetic_integral(y) / direct - 1) < 1e-8

# ---- main atom
Z, R_FM = 80.0, 7.0
R = R_FM / BOHR_FM
atom = Atom(Z, R)
res = analyse(atom)
kappa = atom.lam ** 1.5
assert abs(kappa / (4 * Z ** 2 * ALPHA ** 3 / (3 * np.pi)) - 1) < 1e-12
assert abs(res['N'] - Z) < 1e-5
assert abs(res['N_in'] - atom.electrons_within(R)) < 1e-6

# potential rebuilt from the density by Coulomb integrals: at the centre and at r = b
rep_ode = (1.5 - atom.u0) * Z / R
assert abs(rep_ode / res['repulsion_center'] - 1) < 1e-5
_, _, n1, _, dv1 = outer_samples(atom, np.log(atom.xn), 0.0)
r2, _, n2, _, dv2 = outer_samples(atom, 0.0, np.log(X_START))
V_b = (Z - res['N_in'] - np.sum(n1 * dv1)) / atom.b - np.sum(n2 / r2 * dv2)
assert abs(V_b * atom.b / Z - atom.chi(atom.b)[0]) < 1e-7

# virial identity and energy derivative
virial = 3 * res['pressure'] + res['pot'] + res['slope']
assert abs(virial) < 1e-6 * res['T']
h = 0.01
E_plus = analyse(Atom(Z, R * np.exp(h)))['E']
E_minus = analyse(Atom(Z, R * np.exp(-h)))['E']
slope_fd = (E_plus - E_minus) / (2 * h)
assert abs(slope_fd / res['slope'] - 1) < 1e-4   # central difference error ~ h^2/6

# ---- error growth between the nuclear surface and x = 30, both directions
t_a, t_b, eps = np.log(atom.xn), np.log(30.0), 1e-9


def growth(t1, t2):
    start = atom.sol_out(t1)
    plain = integrate(atom.rhs_out, (t1, t2), start).y[0, -1]
    moved = integrate(atom.rhs_out, (t1, t2), [start[0] * (1 + eps), start[1]]).y[0, -1]
    return abs(moved / plain - 1) / eps


grow_out, grow_in = growth(t_a, t_b), growth(t_b, t_a)
assert grow_out > 1e5 and grow_in < 1e-3 * grow_out

# ---- small-nucleus law
I3 = quad(lambda s: s**2 * (1 - s**2) * ((3 - s**2) / 2) ** 3, 0, 1)[0]
I2 = quad(lambda s: s**2 * (1 - s**2) * ((3 - s**2) / 2) ** 2, 0, 1)[0]
assert abs(I3 - 1006 / 3465) < 1e-12 and abs(I2 - 2 / 9) < 1e-12
A = 2 / np.pi * (1006 / 3465) * Z ** 4 * ALPHA ** 3
B = 4 / (3 * np.pi) * (Z * ALPHA) ** 3 / ALPHA ** 2
R_tiny = 0.01 / BOHR_FM
ratio_tiny = analyse(Atom(Z, R_tiny))['slope'] / (A / R_tiny)
assert abs(ratio_tiny - 1) < 10 * kappa          # screening corrections are O(kappa)
assert abs(res['slope'] / (A / R + B) - 1) < 0.02
table = []
for radius_fm in (1.75, 3.5, 7.0, 14.0, 28.0):
    Rk = radius_fm / BOHR_FM
    rk = res if radius_fm == R_FM else analyse(Atom(Z, Rk))
    table.append((radius_fm, rk['E'], rk['slope'], A / Rk + B))

# ---- logarithmic screening for an absurdly small nucleus
speck = Atom(Z, 1e-60)
ra, rb = 1e-55, 1e-8
chi_a, chi_b = speck.chi(ra)[0], speck.chi(rb)[0]
log_law = 2 * kappa * np.log(rb / ra)
log_num = chi_b ** -2 - chi_a ** -2
assert abs(log_num / log_law - 1) < 0.01

# ---- nonrelativistic limit: energy by quadrature against the initial slope
nr_point = Atom(Z, 1e-14, 1e-12)
slope0 = nr_point.sol_out(np.log(nr_point.xn))[1] / nr_point.xn
E_nr = analyse(nr_point)['E']
assert abs(E_nr / (3 / 7 * Z ** 2 / nr_point.b * slope0) - 1) < 3e-6
nr = analyse(Atom(Z, R, 1e-12))

# ---- Dirac 1s level in the same nucleus
E_d, E_point = dirac_1s(Z, R)
assert abs(dirac_1s(Z, 1e-9)[0] - E_point) < 1e-5
gamma = np.sqrt(1 - (Z * ALPHA) ** 2)
shift1 = dirac_1s(Z, 0.35 / BOHR_FM)[0] - E_point
shift2 = dirac_1s(Z, 0.175 / BOHR_FM)[0] - E_point
exponent = np.log(shift1 / shift2) / np.log(2)
assert abs(exponent - 2 * gamma) < 0.01
hd = 0.05
pair = 2 * (dirac_1s(Z, R * np.exp(hd))[0] - dirac_1s(Z, R * np.exp(-hd))[0]) / (2 * hd)
assert 0 < pair < 0.01 * res['slope']

# ---- output
print(f'Z = {Z:.0f}, R = {R_FM:.2f} fm = {R:.6e} bohr')
print(f'length b = {atom.b:.6f} bohr, x_n = {atom.xn:.6e}')
print(f'lambda = {atom.lam:.6e}, kappa = {kappa:.6e}, Z alpha = {Z*ALPHA:.6f}')
print(f'tail exponent sigma = {SIGMA:.6f}, start of inward run x = {X_START:.0f}')
print('Newton: step, u0, F, largest mismatch')
for k, (u, f, m) in enumerate(atom.history):
    print(f'  {k}  {u:.9f}  {f:.6f}  {m:.2e}')
print(f'error growth factor to x = 30, outward: {grow_out:.2e}')
print(f'error growth factor from x = 30, inward: {grow_in:.2e}')
print('profile: r (bohr), chi, electrons within r')
for r in (R, 1e-3, 1e-2, 1e-1, 1.0):
    print(f'  {r:.4e}  {atom.chi(r)[0]:.6f}  {atom.electrons_within(r):.5f}')
print(f'central depth V(0)/(m c^2) = {atom.u0*Z/R*ALPHA**2:.3f}')
print(f'electron repulsion at centre = {rep_ode:.2f} hartree')
print(f'electron number by quadrature = {res["N"]:.7f}')
print(f'kinetic energy T = {res["T"]:.2f} hartree')
print(f'potential energy = {res["pot"]:.2f} hartree')
print(f'RTF energy E = {res["E"]:.2f} hartree = {res["E"]*HARTREE_EV/1e3:.2f} keV')
print(f'3 x pressure integral = {3*res["pressure"]:.2f} hartree')
print(f'virial sum = {virial:.1e} hartree')
print(f'R dE/dR, density integral = {res["slope"]:.2f} hartree')
print(f'R dE/dR, finite difference = {slope_fd:.2f} hartree')
print(f'energy change for +1% in R = {0.01*res["slope"]:.2f} hartree (linear)')
print(f'A = {A:.6f} hartree bohr, A/R = {A/R:.2f} hartree, B = {B:.2f} hartree')
print('table: R (fm), E, R dE/dR, A/R + B (hartree)')
for row in table:
    print(f'  {row[0]:5.2f}  {row[1]:.1f}  {row[2]:.1f}  {row[3]:.1f}')
print(f'R = 0.01 fm: R dE/dR divided by A/R = {ratio_tiny:.6f}')
print(f'R = 1e-60 bohr: chi = {chi_a:.5f} at {ra:.0e} bohr, {chi_b:.5f} at {rb:.0e} bohr')
print(f'  rise of chi^-2 = {log_num:.5f}, logarithmic law = {log_law:.5f}')
print(f'nonrel. TF, point nucleus: chi\'(0) = {slope0:.5f}, E = {E_nr:.2f} hartree')
print(f'nonrel. TF, same R: E = {nr["E"]:.2f}, R dE/dR = {nr["slope"]:.2f} hartree')
print(f'Dirac 1s: point {E_point:.4f}, sphere {E_d:.4f} hartree')
print(f'Dirac 1s shift = {E_d-E_point:.4f} hartree = {(E_d-E_point)*HARTREE_EV:.2f} eV')
print(f'Dirac shift exponent = {exponent:.4f}, 2 gamma = {2*gamma:.4f}')
print(f'Dirac 1s pair: R dE/dR = {pair:.4f} hartree')
print(f'RTF sensitivity / Dirac 1s pair sensitivity = {res["slope"]/pair:.0f}')
print('no test failed')
```

Printed output:

```
Z = 80, R = 7.00 fm = 1.322808e-04 bohr
length b = 0.205470 bohr, x_n = 6.437978e-04
lambda = 1.036676e-02, kappa = 1.055516e-03, Z alpha = 0.583788
tail exponent sigma = 0.772002, start of inward run x = 10000
Newton: step, u0, F, largest mismatch
  0  1.500000000  13.000000  7.40e-02
  1  1.496592950  13.234573  2.82e-03
  2  1.496570682  13.243938  4.12e-06
  3  1.496570654  13.243952  7.89e-11
error growth factor to x = 30, outward: 3.41e+07
error growth factor from x = 30, inward: 2.88e+00
profile: r (bohr), chi, electrons within r
  1.3228e-04  0.997040  0.05386
  1.0000e-03  0.987642  0.27532
  1.0000e-02  0.926674  1.17952
  1.0000e-01  0.604010  12.55617
  1.0000e+00  0.081173  63.92861
central depth V(0)/(m c^2) = 48.197
electron repulsion at centre = 2073.98 hartree
electron number by quadrature = 79.9999999
kinetic energy T = 95935.98 hartree
potential energy = -143493.48 hartree
RTF energy E = -47557.49 hartree = -1294.11 keV
3 x pressure integral = 119820.92 hartree
virial sum = -2.9e-08 hartree
R dE/dR, density integral = 23672.56 hartree
R dE/dR, finite difference = 23672.93 hartree
energy change for +1% in R = 236.73 hartree (linear)
A = 2.941920 hartree bohr, A/R = 22239.95 hartree, B = 1585.71 hartree
table: R (fm), E, R dE/dR, A/R + B (hartree)
   1.75  -116091.1  90080.8  90545.5
   3.50  -70756.3  45803.6  46065.6
   7.00  -47557.5  23672.6  23825.7
  14.00  -35419.7  12620.4  12705.7
  28.00  -28799.6  7118.9  7145.7
R = 0.01 fm: R dE/dR divided by A/R = 0.995698
R = 1e-60 bohr: chi = 0.98649 at 1e-55 bohr, 0.89250 at 1e-08 bohr
  rise of chi^-2 = 0.22783, logarithmic law = 0.22846
nonrel. TF, point nucleus: chi'(0) = -1.58807, E = -21199.50 hartree
nonrel. TF, same R: E = -20737.38, R dE/dR = 230.88 hartree
Dirac 1s: point -3532.1921, sphere -3530.2057 hartree
Dirac 1s shift = 1.9863 hartree = 54.05 eV
Dirac shift exponent = 1.6232, 2 gamma = 1.6238
Dirac 1s pair: R dE/dR = 6.3881 hartree
RTF sensitivity / Dirac 1s pair sensitivity = 3706
no test failed
```
